# Why the Tube Entrance Length Stays Finite at Vanishing Reynolds Number: verification in Python

```python
"""
Result under test: laminar flow entering a round tube with a flat velocity
profile and no radial velocity has an entrance length L (axis velocity at
99% of developed value)
that tends to about 0.6 D as Re -> 0. The law L/D = c*Re comes from the
boundary-layer equations, which omit axial viscous diffusion and the
variation of pressure across the tube.
Symbols: R radius, D = 2R, U mean velocity, Re = rho*U*D/mu, s = Re/2.
Lengths are in R and velocities in U unless a unit is given.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.linalg import null_space
from scipy.optimize import brentq
from scipy.special import jv, jn_zeros
from scipy import constants as const


def radial_operators(n, slip=0.0):
    """Cell centres, face-to-centre divergence, centre-to-face gradient."""
    h = 1.0 / n
    faces = np.arange(1, n + 1) * h
    centres = faces - h / 2
    below = np.eye(n, k=-1)
    grad = (np.eye(n, k=1) - np.eye(n)) / h
    grad[-1] = 0.0
    grad[-1, -1] = -1.0 / (h / 2 + slip)
    div = (np.eye(n) - below) @ np.diag(faces) / (centres * h)[:, None]
    slope = 0.5 * (np.eye(n) + below) @ grad
    return h, centres, div, grad, slope


def unit_flux(profile, centres, h):
    return profile / (2 * h * np.sum(centres * profile))


def axis_value(field):
    """Even quadratic extrapolation from the first two cells to r = 0."""
    return (9 * field[..., 0] - field[..., 1]) / 8


def three_point(z):
    """First and second derivatives at interior nodes of a nonuniform grid."""
    a, b = z[1:-1] - z[:-2], z[2:] - z[1:-1]
    k = len(a)
    first = [-b / (a * (a + b)), (b - a) / (a * b), a / (b * (a + b))]
    second = [2 / (a * (a + b)), -2 / (a * b), 2 / (b * (a + b))]
    return [sp.diags(c, [0, 1, 2], shape=(k, k + 2), format="csr")
            for c in (first, second)]


def tube_flow(reynolds, n=24, length=6.0, stretch=2.0, slip=0.0, hollow=False):
    """Steady Navier-Stokes on a staggered grid; returns x and axis ratio."""
    m, s = 3 * n, reynolds / 2
    h, rc, div, grad, slope = radial_operators(n, slip)
    developed = unit_flux(np.linalg.solve(div @ grad, -np.ones(n)), rc, h)
    inlet = unit_flux(rc**2 if hollow else np.ones(n), rc, h)
    x = length * np.sinh(stretch * np.linspace(0, 1, m + 1)) / np.sinh(stretch)
    xc = (x[1:] + x[:-1]) / 2
    u_first, u_second = three_point(x)
    v_first, v_second = three_point(np.r_[x[0], xc, x[-1]])
    eye_n, eye_v = sp.identity(n), sp.identity(n - 1)
    eye_m, eye_u = sp.identity(m), sp.identity(m - 1)
    ux = sp.kron(u_first, eye_n, format="csr")
    uxx = sp.kron(u_second, eye_n, format="csr")
    ur = sp.kron(eye_u, slope, format="csr")
    u_lap_r = sp.kron(eye_u, div @ grad, format="csr")
    vx = sp.kron(v_first[:, 1:-1], eye_v, format="csr")
    v_lap = (sp.kron(v_second[:, 1:-1], eye_v)
             + sp.kron(eye_m, grad[:-1] @ div[:, :-1])).tocsr()
    v_slope = (np.eye(n - 1, k=1) - np.eye(n - 1, k=-1)) / (2 * h)
    vr = sp.kron(eye_m, v_slope, format="csr")
    dxc, dx = np.diff(xc), np.diff(x)
    px = sp.kron(sp.diags([-1 / dxc, 1 / dxc], [0, 1], shape=(m - 1, m)), eye_n)
    pr = sp.kron(eye_m, grad[:-1])
    cont_u = sp.kron(sp.diags([-1 / dx, 1 / dx], [0, 1], shape=(m, m + 1)),
                     eye_n, format="csr")
    cont_v = sp.kron(eye_m, div[:, :-1])
    ends = np.zeros((m + 1, n))
    ends[0], ends[-1] = inlet, developed
    u = np.ones((m + 1, n))
    u[0], u[-1] = inlet, developed
    v = np.zeros((m, n - 1))
    nu, nv = (m - 1) * n, m * (n - 1)
    converged = False
    for _ in range(60):
        v_pad = np.pad(v, ((0, 0), (1, 1)))
        v_mid = (v_pad[:, 1:] + v_pad[:, :-1]) / 2
        v_at_u = (v_mid[1:] + v_mid[:-1]) / 2
        u_mid = (u[1:] + u[:-1]) / 2
        u_at_v = (u_mid[:, 1:] + u_mid[:, :-1]) / 2
        axial = (s * sp.diags(u[1:-1].ravel()) @ ux - uxx).tocsr()
        a_uu = axial[:, n:-n] + s * sp.diags(v_at_u.ravel()) @ ur - u_lap_r
        a_vv = (s * sp.diags(u_at_v.ravel()) @ vx
                + s * sp.diags(v.ravel()) @ vr - v_lap)
        matrix = sp.bmat([[a_uu, None, px], [None, a_vv, pr],
                          [cont_u[:, n:-n], cont_v, None]], format="csr")
        rhs = np.concatenate([-(axial @ ends.ravel()), np.zeros(nv),
                              -(cont_u @ ends.ravel())])
        # One pressure is free and one continuity equation is redundant.
        sol = splu(matrix[:-1, :-1].tocsc()).solve(rhs[:-1])
        new_u = sol[:nu].reshape(m - 1, n)
        change = np.max(np.abs(new_u - u[1:-1]))
        u[1:-1] = new_u
        v = sol[nu:nu + nv].reshape(m, n - 1)
        if reynolds == 0 or change < 1e-5:
            converged = True
            break
    assert converged
    return x, axis_value(u) / axis_value(developed)


def entrance(x, ratio, tolerance=0.01):
    """L/D at which the relative axis deficit first falls to the tolerance."""
    deficit = 1 - ratio
    k = int(np.argmax(deficit < tolerance))
    assert k > 0 and deficit[k] > 0
    a, b = np.log(deficit[k - 1]), np.log(deficit[k])
    return (x[k - 1] + (x[k] - x[k - 1]) * (a - np.log(tolerance)) / (a - b)) / 2


def stokes_series(count):
    """Decay constants and axis amplitudes fitted to the inlet velocity."""
    k = np.arange(1, count + 1) + 0.5
    lam = k * np.pi + 0.5j * np.log(4 * k * np.pi)
    for _ in range(30):
        j0, j1 = jv(0, lam), jv(1, lam)
        f = lam * (j0**2 + j1**2) - 2 * j0 * j1
        lam = lam - f / (j1**2 - j0**2 + 2 * j0 * j1 / lam)
    j0, j1 = jv(0, lam), jv(1, lam)
    assert np.max(np.abs(lam * (j0**2 + j1**2) - 2 * j0 * j1)) < 1e-8
    assert np.all(np.diff(lam.real) > 2.5) and np.all(np.diff(lam.real) < 3.8)
    node, weight = np.polynomial.legendre.leggauss(240)
    r, weight = (node + 1) / 2, weight / 2
    b0, b1 = jv(0, np.outer(r, lam)), jv(1, np.outer(r, lam))
    u_mode = j1 * (2 * b0 - lam * r[:, None] * b1) - lam * j0 * b0
    v_mode = lam * (r[:, None] * b0 * j1 - b1 * j0)
    # The weight vanishes at the wall, where the inlet velocity jumps.
    w = np.sqrt(weight * r) * (1 - r)
    modes = np.vstack([w[:, None] * u_mode, w[:, None] * v_mode])
    scale = np.linalg.norm(modes, axis=0)
    modes = modes / scale
    target = np.r_[w * (2 * r**2 - 1), np.zeros(len(r))]
    design = np.hstack([modes.real, -modes.imag])
    fit = np.linalg.lstsq(design, target, rcond=None)[0]
    misfit = np.linalg.norm(design @ fit - target)
    coefficient = (fit[:count] + 1j * fit[count:]) / scale
    return lam, coefficient * (2 * j1 - lam * j0), misfit


def series_deficit(x, lam, amplitude):
    return -0.5 * np.sum(amplitude * np.exp(-lam * x)).real


def diffusion_model_deficit(x, reynolds):
    """Axial diffusion kept, pressure uniform across tube, plug advection."""
    lam, s = jn_zeros(2, 60), reynolds / 2
    kappa = lam**2 / (s / 2 + np.sqrt(s**2 / 4 + lam**2))
    j0 = jv(0, lam)
    return -0.5 * np.sum(4 * (1 - j0) / (lam**2 * j0) * np.exp(-kappa * x))


def diffusion_model_length(reynolds):
    return brentq(lambda x: diffusion_model_deficit(x, reynolds) - 0.01,
                  0.1, 50) / 2


def matrix_model_deficit(x, reynolds, n=80):
    """Same model solved from its differential equation by matrices."""
    h, rc, div, grad, _ = radial_operators(n)
    root = np.sqrt(rc * h)
    basis = null_space(root[None, :])
    stiff = -basis.T @ (root[:, None] * (div @ grad) / root) @ basis
    k = n - 1
    system = np.block([[np.zeros((k, k)), np.eye(k)],
                       [stiff, reynolds / 2 * np.eye(k)]])
    rate, vector = np.linalg.eig(system)
    decays = rate.real < 0
    assert np.sum(decays) == k
    developed = unit_flux(np.linalg.solve(div @ grad, -np.ones(n)), rc, h)
    top = vector[:k, decays]
    weights = np.linalg.solve(top, basis.T @ (root * (1 - developed)))
    state = (top @ (np.exp(rate[decays] * x) * weights)).real
    return -axis_value((basis @ state) / root) / axis_value(developed)


def boundary_layer_slope(n=60, steps=1000):
    """March boundary-layer equations in xi = x/s; returns L/(D*Re)."""
    h, rc, div, grad, slope = radial_operators(n)
    lap = div @ grad
    developed = unit_flux(np.linalg.solve(lap, -np.ones(n)), rc, h)
    lower = np.tril(np.ones((n, n)))
    to_v = -0.5 * (2 * lower - np.eye(n)) * (rc * h)[None, :] / rc[:, None]
    xi = 0.35 * np.linspace(0, 1, steps + 1)**2
    u, pressure = np.ones(n), 0.0
    ratio = [axis_value(u) / axis_value(developed)]
    jac = np.zeros((n + 1, n + 1))
    jac[:n, n] = 1.0
    jac[n, :n] = rc * h
    for step in np.diff(xi):
        old = u.copy()
        for _ in range(3):
            v, du = to_v @ (u - old) / step, slope @ u
            residual = u * (u - old) / step + v * du + pressure - lap @ u
            jac[:n, :n] = (np.diag((2 * u - old) / step)
                           + du[:, None] * to_v / step
                           + v[:, None] * slope - lap)
            delta = np.linalg.solve(
                jac, -np.r_[residual, np.sum(rc * h * u) - 0.5])
            u, pressure = u + delta[:n], pressure + delta[n]
        ratio.append(axis_value(u) / axis_value(developed))
    # entrance() returns xi/2, and L/D = xi*Re/4.
    return entrance(xi, np.array(ratio)) / 2


# Stokes limit: eigenfunction series against the staggered-grid solution.
lam, amplitude, misfit = stokes_series(40)
lam_half, amplitude_half, _ = stokes_series(20)
L_series = brentq(lambda x: series_deficit(x, lam, amplitude) - 0.01, 0.6, 2) / 2
L_half = brentq(lambda x: series_deficit(x, lam_half, amplitude_half) - 0.01,
                0.6, 2) / 2
L_one = brentq(lambda x: series_deficit(x, lam[:1], amplitude[:1]) - 0.01,
               0.8, 1.8) / 2
x_grid, ratio_grid = tube_flow(0, n=32)
L_grid = entrance(x_grid, ratio_grid)
assert misfit < 0.02
assert abs(L_half / L_series - 1) < 0.01
assert abs(L_grid / L_series - 1) < 0.015   # second-order grid error
assert abs(L_one / L_series - 1) < 0.03
assert 0.55 < L_series < 0.65
inside = (x_grid > 0.3) & (x_grid < 2)
series_ratio = np.array([1 - series_deficit(x, lam, amplitude)
                         for x in x_grid[inside]])
axis_difference = np.max(np.abs(series_ratio - ratio_grid[inside]))
assert axis_difference < 0.01

# A hollow inlet 2r^2 has twice the deviation of the flat inlet.
x0, ratio0 = tube_flow(0)
L_hollow = entrance(*tube_flow(0, hollow=True))
L_half_percent = entrance(x0, ratio0, 0.005)
assert abs(L_hollow / L_half_percent - 1) < 0.01

# Axial diffusion alone: closed form against matrix solution.
for re_test in (0.0, 20.0):
    x_test = 2 * diffusion_model_length(re_test)
    assert abs(matrix_model_deficit(x_test, re_test) / 0.01 - 1) < 0.03

# Linear law and its approach by the full equations.
slope_bl = boundary_layer_slope()
L_full = {1: entrance(*tube_flow(1)), 10: entrance(*tube_flow(10, length=8)),
          100: entrance(*tube_flow(100, length=30, stretch=4))}
excess = [L_full[q] / (slope_bl * q) for q in (1, 10, 100)]
assert excess[0] > excess[1] > excess[2]
assert abs(excess[2] - 1) < 0.10   # finite Re and grid error
assert abs(L_full[1] - L_series) < 0.1

# Example: rough values for a nitrogen-like carrier gas in a feed tube.
radius, pressure_torr, temperature, sccm = 0.020, 1.0, 473.0, 20.0
molar_mass, viscosity, delta_T = 0.028, 2.5e-5, 10.0
p = pressure_torr * const.torr
density = p * molar_mass / (const.R * temperature)
volume_flow = (sccm * 1e-6 / 60 * const.atm / p
               * temperature / const.zero_Celsius)
speed = volume_flow / (np.pi * radius**2)
re_ex = density * speed * 2 * radius / viscosity
L_ex = entrance(*tube_flow(re_ex))
length_ex = L_ex * 2 * radius
free_path = viscosity / p * np.sqrt(np.pi * const.R * temperature
                                    / (2 * molar_mass))
L_slip = entrance(*tube_flow(re_ex, slip=free_path / radius))
nu = viscosity / density
drop = 8 * viscosity * speed * length_ex / radius**2 / p
mach = speed / np.sqrt(1.4 * const.R * temperature / molar_mass)
buoyancy = (density * const.g * delta_T / temperature
            / (8 * viscosity * speed / radius**2))
startup = radius**2 / (nu * jn_zeros(0, 1)[0]**2)
peclet = speed * length_ex / nu
assert free_path / (2 * radius) < 0.01 and drop < 0.01 and mach < 0.1

print("STOKES LIMIT, flat inlet, 99% criterion")
print(f"Lowest decay constant, real part: {lam[0].real:.4f} per R")
print(f"Lowest decay constant, imaginary part: {lam[0].imag:.4f} per R")
print(f"Lowest-mode axis amplitude, modulus: {abs(amplitude[0]):.3f} U")
print(f"Lowest-mode axis amplitude, phase: {np.angle(amplitude[0]):.3f} rad")
print(f"L/D from 40-mode series: {L_series:.4f}")
print(f"L/D from 20-mode series: {L_half:.4f}")
print(f"L/D from lowest mode alone: {L_one:.4f}")
print(f"L/D from flow grid: {L_grid:.4f}")
print(f"Largest axis difference, series and grid: {axis_difference:.5f}")
print(f"L/D for hollow inlet 2r^2: {L_hollow:.4f}")
print(f"L/D for flat inlet, 99.5% criterion: {L_half_percent:.4f}")
print("AXIAL DIFFUSION ALONE")
print(f"Lowest decay constant: {jn_zeros(2, 1)[0]:.4f} per R")
print(f"L/D at Re=0: {diffusion_model_length(0):.4f}")
print("LINEAR LAW AND FULL FLOW")
print(f"Boundary-layer L/(D Re): {slope_bl:.4f}")
for q in (1, 10, 100):
    print(f"Re={q}: L/D full {L_full[q]:.3f}, linear {slope_bl * q:.3f}, "
          f"diffusion model {diffusion_model_length(q):.3f}")
print("EXAMPLE")
print(f"Tube diameter: {2e3 * radius:.1f} mm")
print(f"Pressure: {pressure_torr:.1f} Torr")
print(f"Temperature: {temperature:.0f} K")
print(f"Carrier flow: {sccm:.0f} sccm")
print(f"Molar mass: {1e3 * molar_mass:.0f} g/mol")
print(f"Viscosity: {1e6 * viscosity:.0f} uPa s")
print(f"Density: {1e3 * density:.3f} g/m3")
print(f"Mean velocity: {speed:.3f} m/s")
print(f"Reynolds number: {re_ex:.3f}")
print(f"Entrance length/D: {L_ex:.3f}")
print(f"Entrance length: {1e3 * length_ex:.1f} mm")
print(f"Linear-law length: {2e3 * radius * slope_bl * re_ex:.2f} mm")
print(f"Mean free path: {1e3 * free_path:.4f} mm")
print(f"Knudsen number (path/D): {free_path / (2 * radius):.5f}")
print(f"Change of L, slip length = mean free path: {100 * (L_slip / L_ex - 1):.2f} %")
print(f"Developed pressure drop over L / pressure: {drop:.2e}")
print(f"Mach number: {mach:.2e}")
print(f"Assumed temperature nonuniformity: {delta_T:.0f} K")
print(f"Buoyancy / developed pressure gradient: {buoyancy:.2e}")
print(f"Viscous start-up time: {1e3 * startup:.2f} ms")
print(f"Transit time L/U: {1e3 * length_ex / speed:.1f} ms")
print(f"Peclet number over L, diffusivity = nu: {peclet:.3f}")
print("OK")
```

Printed output:

```
STOKES LIMIT, flat inlet, 99% criterion
Lowest decay constant, real part: 4.4663 per R
Lowest decay constant, imaginary part: 1.4675 per R
Lowest-mode axis amplitude, modulus: 5.137 U
Lowest-mode axis amplitude, phase: -1.911 rad
L/D from 40-mode series: 0.6023
L/D from 20-mode series: 0.6025
L/D from lowest mode alone: 0.6038
L/D from flow grid: 0.6032
Largest axis difference, series and grid: 0.00043
L/D for hollow inlet 2r^2: 0.6677
L/D for flat inlet, 99.5% criterion: 0.6675
AXIAL DIFFUSION ALONE
Lowest decay constant: 5.1356 per R
L/D at Re=0: 0.4021
LINEAR LAW AND FULL FLOW
Boundary-layer L/(D Re): 0.0555
Re=1: L/D full 0.620, linear 0.056, diffusion model 0.423
Re=10: L/D full 0.879, linear 0.555, diffusion model 0.648
Re=100: L/D full 5.832, linear 5.551, diffusion model 3.996
EXAMPLE
Tube diameter: 40.0 mm
Pressure: 1.0 Torr
Temperature: 473 K
Carrier flow: 20 sccm
Molar mass: 28 g/mol
Viscosity: 25 uPa s
Density: 0.949 g/m3
Mean velocity: 0.349 m/s
Reynolds number: 0.530
Entrance length/D: 0.612
Entrance length: 24.5 mm
Linear-law length: 1.18 mm
Mean free path: 0.0881 mm
Knudsen number (path/D): 0.00220
Change of L, slip length = mean free path: 0.36 %
Developed pressure drop over L / pressure: 3.21e-05
Mach number: 7.87e-04
Assumed temperature nonuniformity: 10 K
Buoyancy / developed pressure gradient: 1.13e-03
Viscous start-up time: 2.63 ms
Transit time L/U: 70.1 ms
Peclet number over L, diffusivity = nu: 0.325
OK
```
